\section*{Which density-of-states mass belongs in the lowest silicon (001) subband?}

\section{The argument under review}

Consider an imagined manuscript on a silicon nanosheet with (001) main faces. The sheet is $L=5$ nm thick, is gated equally from both sides, and carries $n=2\times10^{12}$ electrons per cm$^2$. The manuscript argues as follows.

\begin{quote}
The density-of-states mass of electrons in silicon is $1.06\,m_e$. A two-dimensional band of mass $m$ has $m/(\pi\hbar^2)$ states per area and energy, spin included. The lowest subband therefore has $4.43\times10^{14}$ states per cm$^2$ and eV, and at low temperature its Fermi energy is 4.5 meV.
\end{quote}

The first two sentences are sound within the parabolic band model. The question is whether the mass in the first may be put into the formula in the second. To decide this, we must see what each of them counts.

\section{What the bulk mass counts}

The conduction band of silicon has six equivalent minima, or valleys, in pairs along the three cubic axes. Near a minimum, with wave vector $\mathbf k$ and energy $E$ measured from it,
\begin{equation}
E=\frac{\hbar^2k_l^2}{2m_l}+\frac{\hbar^2(k_{t1}^2+k_{t2}^2)}{2m_t}.
\label{valley}
\end{equation}
Here $l$ is the direction of the valley's own axis and $t1,t2$ are the two directions across it. I use the rounded masses $m_l=0.916\,m_e$ and $m_t=0.19\,m_e$.

The states below $E$ fill an ellipsoid with semi-axes $\sqrt{2m_lE}/\hbar$, $\sqrt{2m_tE}/\hbar$ and $\sqrt{2m_tE}/\hbar$. Per unit volume of crystal there are $2/(2\pi)^3$ states per volume of $k$-space, the 2 being for spin. One valley therefore contributes
\begin{equation}
N_1=\frac{2}{(2\pi)^3}\,\frac{4\pi}{3}\,
\frac{(2E)^{3/2}\sqrt{m_lm_t^2}}{\hbar^3}
=\frac{1}{3\pi^2}\left(\frac{2E}{\hbar^2}\right)^{3/2}\sqrt{m_lm_t^2}.
\label{onevalley}
\end{equation}
A single spherical valley of mass $m_b$ would have $m_b^{3/2}$ in place of the square root. To make it hold as many states as all six real valleys, we require
\begin{equation}
m_b^{3/2}=6\sqrt{m_lm_t^2}
\quad\Longrightarrow\quad
m_b=6^{2/3}(m_lm_t^2)^{1/3}.
\label{bulkmass}
\end{equation}
The numbers are $3.302\times0.321\,m_e=1.06\,m_e$. This mass is a bookkeeping device: no electron in the model responds to a force with it. It already contains the number of valleys, and the power $2/3$ of that number comes from the three-dimensional law $N\propto m^{3/2}$.

\section{What confinement leaves}

Let $z$ be the film normal and $V(z)$ the confining potential. For a (001) film the valley axes lie along $x$, $y$ and $z$, so the kinetic energy has no cross terms. Neglect coupling between valleys. The envelope function $e^{i(k_xx+k_yy)}\psi(z)$ then gives
\begin{equation}
\left[-\frac{\hbar^2}{2m_z}\frac{d^2}{dz^2}+V(z)\right]\psi_j=E_j\psi_j,
\qquad
E=E_j+\frac{\hbar^2k_x^2}{2m_x}+\frac{\hbar^2k_y^2}{2m_y}.
\label{separated}
\end{equation}
The mass $m_z$ fixes the level $E_j$ and then plays no further part in the counting. The states of subband $j$ below $E$ fill an ellipse of area $\pi\cdot2\sqrt{m_xm_y}\,(E-E_j)/\hbar^2$. With $2/(2\pi)^2$ states per area of $k$-space and $g_v$ equal valleys,
\begin{equation}
N_j=g_v\,\frac{2}{4\pi^2}\,
\frac{2\pi\sqrt{m_xm_y}}{\hbar^2}(E-E_j)
=\frac{g_v\sqrt{m_xm_y}}{\pi\hbar^2}(E-E_j).
\label{count2d}
\end{equation}
The density of states is the derivative with respect to $E$:
\begin{equation}
D_j=\frac{g_v\sqrt{m_xm_y}}{\pi\hbar^2}.
\label{dos2d}
\end{equation}
Both the in-plane mass and the valley number enter to the first power.

The six valleys now form two groups. Two have their long axis along $z$, so that $m_z=m_l$ and $m_x=m_y=m_t$. The other four have $m_z=m_t$ and in-plane mass $\sqrt{m_lm_t}=0.417\,m_e$.

To see which group lies lowest, take the ground function $\phi$ of the fourfold group, with energy $E_1^{(4)}$, as a trial function for the twofold group in the same potential. The variational principle gives
\begin{equation}
E_1^{(2)}\le E_1^{(4)}-\frac{\hbar^2}{2}
\left(\frac1{m_t}-\frac1{m_l}\right)\int|\phi'|^2\,dz<E_1^{(4)},
\label{order}
\end{equation}
because $m_l>m_t$ and a confined function has a nonzero slope somewhere. If the barrier has a mass of its own, the same for both groups, as in the oxide model below, the integral runs over the film only and the order is unchanged. The lowest subband therefore belongs to the twofold group, and
\begin{equation}
D=\frac{2m_t}{\pi\hbar^2}.
\label{answer}
\end{equation}
The mass is $0.19\,m_e$ per valley and the valley degeneracy is two. The manuscript's third sentence fails because it carries a three-dimensional count of six valleys into a two-dimensional subband that contains only two.

One may quote the product $2m_t=0.38\,m_e$ as a total density-of-states mass, but the two factors do different work elsewhere. The in-plane acceleration contains $m_t$ alone. The Fermi wave vector follows from $n=g_v\cdot2\cdot\pi k_F^2/(2\pi)^2$, which for $g_v=2$ is $n=k_F^2/\pi$; it contains the valley number but no mass.

\section{The size of the error at low temperature}

With $m_e/(\pi\hbar^2)=4.177\times10^{14}$ cm$^{-2}$eV$^{-1}$, equation (\ref{answer}) gives
\begin{equation}
D=0.38\times4.177\times10^{14}
=1.587\times10^{14}\ \text{cm}^{-2}\text{eV}^{-1}.
\end{equation}
The manuscript's value is too large by the factor $1.06/0.38=2.79$. Multiplying the bulk mass by the valley degeneracy as well would double the factor to 5.58, since valleys would then be counted twice over.

At zero temperature the subband fills from $E_1$ to the Fermi energy $E_F$, so $n=D(E_F-E_1)$ and
\begin{equation}
E_F-E_1=\frac{2\times10^{12}}{1.587\times10^{14}}\ \text{eV}=12.6\ \text{meV},
\end{equation}
in place of 4.5 meV. The quantum capacitance is the charge added per change of $(E_F-E_1)/e$. For non-interacting electrons it is $e^2D=25.4\ \mu$F/cm$^2$, whereas the bulk mass would give $70.9\ \mu$F/cm$^2$. The manuscript thus understates the voltage needed to fill the band.

\section{Where the bulk mass comes back}

A thick film must behave as bulk silicon, so $1.06\,m_e$ has to reappear. Take hard walls, for which $E_j=\hbar^2\pi^2j^2/(2m_zL^2)$, and define $\nu=L\sqrt{2m_zE}/(\pi\hbar)$. Then $E-E_j=E(1-j^2/\nu^2)$, and the levels with $j<\nu$ contribute. Summed over all integers between $-\nu$ and $\nu$, the bracket is close to its integral $4\nu/3$ when $\nu$ is large. Removing the term $j=0$, which equals 1, and halving the rest gives
\begin{equation}
\sum_{1\le j<\nu}\left(1-\frac{j^2}{\nu^2}\right)
\simeq\frac{2\nu}{3}-\frac12 .
\label{sum}
\end{equation}
Insert the leading term in (\ref{count2d}) for one valley and divide by $L$:
\begin{equation}
\frac{\sqrt{m_xm_y}}{\pi\hbar^2}\,\frac{E}{L}\,
\frac23\,\frac{L\sqrt{2m_zE}}{\pi\hbar}
=\frac{1}{3\pi^2}\left(\frac{2E}{\hbar^2}\right)^{3/2}\sqrt{m_xm_ym_z}.
\end{equation}
This is the bulk count (\ref{onevalley}), and six valleys restore (\ref{bulkmass}). The term $-1/2$ in (\ref{sum}) is a relative deficit $3/(4\nu)$, which falls as $1/L$. It arises because a standing wave between hard walls cannot have $j=0$.

Summing the hard-wall levels of all six valleys up to a fixed energy of 0.1 eV, and converting the count to an equivalent bulk mass, gives $0.964\,m_e$ at 20 nm, $1.035\,m_e$ at 80 nm, $1.054\,m_e$ at 320 nm and $1.058\,m_e$ at 1280 nm. The bulk mass is thus a property of many subbands together.

In the 5 nm sheet the density of states, which is the derivative of this count, is a coarse staircase. With hard walls the first two twofold levels lie at 16.4 and 65.7 meV, and the first fourfold level at 79.2 meV. In units of $m_e/(\pi\hbar^2)$ the density of states is 0.38 after the first step, 0.76 after the second, and $0.76+4\times0.417=2.43$ after the third. None of these plateaus equals 1.06.

\section{The sheet at room temperature}

The manuscript might reply that devices work at 300 K, where $kT=25.85$ meV and more subbands are occupied. That is true of the total density, and it needs its own count. For one subband with chemical potential $\mu$,
\begin{align}
n_j&=D_j\int_{E_j}^{\infty}\frac{dE}{1+e^{(E-\mu)/kT}}
=D_j\Bigl[-kT\ln\bigl(1+e^{-(E-\mu)/kT}\bigr)\Bigr]_{E_j}^{\infty}\nonumber\\
&=D_jkT\ln\bigl(1+e^{(\mu-E_j)/kT}\bigr).
\label{thermal}
\end{align}
If the lowest subband held the whole density, inversion would give $\mu-E_1=kT\ln(e^{n/DkT}-1)=-12.0$ meV. The bulk mass would give $-42.8$ meV, an error of 31 meV at fixed density.

To find the real division among subbands, the walls need more care. Take an oxide barrier of 3.1 eV with electron mass $m_{ox}=0.5\,m_e$, both rough values. The function decays as $e^{-\kappa d}$ at depth $d$ in the oxide, and $\psi'/m$ is continuous at the face. If the film function behaves as $\sin k(s+\delta)$ at distance $s$ from the face, then
\begin{equation}
\frac{k\cot k\delta}{m_z}=\frac{\kappa}{m_{ox}}
\quad\Longrightarrow\quad
\delta\simeq\frac{m_{ox}}{m_z\kappa}\qquad(k\delta\ll1).
\end{equation}
The sheet acts as if it were thicker by $2\delta$, and the lighter $m_z$ gains more. Diagonalizing a finite-difference Hamiltonian puts the twofold levels at 15.4 and 61.4 meV and the fourfold level at 58.5 meV, each within about 0.1 meV of the exact solution for these walls. The fourfold ground level has dropped by 26\% of its hard-wall value, the twofold one by between 6\% and 7\%, and the fourfold level now lies below the second twofold level. This last order is fragile: the margin of 2.9 meV shrinks to 0.1 meV for $m_{ox}=0.3\,m_e$, and the repulsion included next reverses it.

The electrons also repel one another. In the mean-field (Hartree) description their potential energy $U$ obeys $U''=-(e^2/\varepsilon)\,n(z)$, where $n(z)$ is the volume density and $\varepsilon$ is 11.7 times the vacuum permittivity. I set $U=0$ at both faces, leave out doping and the small charge inside the oxide, and iterate this equation with (\ref{separated}) and (\ref{thermal}), using five levels in each group. At 300 K, $U$ rises to 24.9 meV inside the sheet. The second twofold level then lies 41.6 meV above the first, and the fourfold level 42.3 meV above it. Halving the mesh spacing from 0.025 to 0.0125 nm moves the latter gap by 0.04 meV.

The lowest subband holds 46\% of the electrons, the fourfold valleys hold 43\%, and the upper twofold subbands hold the remaining 11\%. Without repulsion the first share would be 62\% between hard walls and 47.5\% with the oxide barrier, so the room-temperature population is sensitive to the walls. With $m_{ox}=0.3\,m_e$ in place of $0.5\,m_e$, the self-consistent shares become 49\%, 40\% and 11\%.

Where $\mu$ lies well below every level, (\ref{thermal}) reduces to $n_j\simeq D_jkT\,e^{(\mu-E_j)/kT}$. With the self-consistent levels above, the total density then contains the weighted mass
\begin{equation}
\sum_jg_{v,j}\sqrt{m_{x,j}m_{y,j}}\;e^{-(E_j-E_1)/kT}=0.79\,m_e .
\end{equation}
The three lowest subbands supply $0.38+0.08+0.32=0.78$ of it. It is a rough guide here: by (\ref{thermal}), a 46\% share puts $\mu$ only $1.4\,kT$ below $E_1$, where the exponential form overstates the density of the lowest subband by 12\%. The number depends on temperature, on thickness and, through $U$, on density, and it is neither $1.06\,m_e$ nor a mass of the lowest subband. At 4 K the same self-consistent calculation puts 100\% of the electrons, to the digits computed, in the lowest subband. Equation (\ref{answer}) then describes the whole sheet, provided the sheet is wide enough for its edges to be ignored.

\section{Real sheets and the limits of the result}

A thickness near 5 nm is realistic for nanosheet transistors, and the chosen density is that of a moderately turned-on channel; strong drive can bring it to roughly $10^{13}$ cm$^{-2}$. Real sheets also have side walls, rough faces and often strain. The side walls matter at the widths of a few tens of nanometres used in transistors, because they quantize one in-plane direction as well. With hard side walls and the same density, $E_F-E_1$ at zero temperature is about 20 meV for a width of 20 nm and 14.5 meV for 50 nm, in place of 12.6 meV. At 300 K, far below degeneracy, the twofold subbands then hold about 0.75 and 0.90 of the two-dimensional count. Strain can overturn the valley order. A valley along axis $i$ shifts by $\Xi_u\epsilon_{ii}$, apart from a shift common to all six, where $\epsilon_{ii}$ is the strain along that axis and $\Xi_u$ is roughly 9 eV. For equal in-plane strains and with $U$ held fixed, the 42.3 meV gap closes when $\epsilon_{xx}-\epsilon_{zz}=-0.0423/9$, or about $-0.5\%$. This is a difference of two strains. If the main faces are free to move, $\epsilon_{zz}\simeq-0.77\,\epsilon_{xx}$ in silicon, and an in-plane compression of about 0.3\% is enough. Under stronger compression the lowest subband is fourfold, with mass $0.417\,m_e$ per valley.

The other corrections for this sheet are as follows.

\begin{itemize}
\item \emph{Band curvature.} Replace the parabolic energy $\gamma$ by $E(1+\alpha E)=\gamma$, with $\alpha$ roughly 0.5 eV$^{-1}$. The density of states gains the factor $d\gamma/dE=1+2\alpha E$. At $\gamma=15.4+25.85$ meV this is a rise of 4\%. Higher subbands gain more and their levels drop. A rough estimate that applies the same rule to every subband changes the 300 K shares from 46\%, 43\% and 11\% to about 44\%, 45\% and 11\%.

\item \emph{Valley splitting.} Sharp interfaces can couple the two valleys and split them by an energy $\Delta$. For an assumed $\Delta=1$ meV, the lower valley alone is filled at zero temperature up to $m_t\Delta/(\pi\hbar^2)=7.9\times10^{10}$ cm$^{-2}$. Below that density the degeneracy is one. At $2\times10^{12}$ cm$^{-2}$ both valleys are filled, and their populations differ by 4\% of the total.

\item \emph{Exchange.} Exchange acts between electrons of the same spin and, with coupling between valleys neglected, the same valley. For an unscreened, strictly two-dimensional gas, it lowers an electron at the Fermi edge by
\begin{equation}
\int_{k'<k_F}\frac{d^2k'}{(2\pi)^2}\,\frac{e^2}{2\varepsilon|\mathbf k-\mathbf k'|}
=\frac{e^2}{8\pi^2\varepsilon}\int_{-\pi/2}^{\pi/2}2k_F\cos\theta\,d\theta
=\frac{e^2k_F}{2\pi^2\varepsilon},
\end{equation}
where polar coordinates about $\mathbf k$ cancel the denominator and $2k_F\cos\theta$ is the chord of the Fermi circle. The result is 19.6 meV. Spreading the charge over the 5 nm thickness, with the hard-wall ground function and the same $\varepsilon$ everywhere, lowers it to about 16 meV. The surroundings change this again: metal gates behind 1 nm of SiO$_2$ on both faces bring it to about 10 meV, while thick SiO$_2$ without gates raises it to about 30 meV. In each case it is of the order of the Fermi energy of 12.6 meV or larger.
\end{itemize}

The last item limits what $0.19\,m_e$ means. It is the band mass that enters the count of independent-electron states. Interactions can change both the mass inferred from an experiment and the quantum capacitance. Screening and correlation, which would be needed to say by how much, are outside this calculation.
